\section*{Why gate-drain capacitance dominates in a tunnel transistor with an inverted channel}

\section{The result}

An n-type tunnel transistor has a p$^+$ source, an undoped channel and an n$^+$ drain. Suppose that its gate has filled the channel with electrons. Near zero drain-source bias, the capacitances between gate and drain and between gate and source are
\begin{equation}
C_{gd}=C\left(1-\frac r2\right),\qquad C_{gs}=C\,\frac r2,\qquad r=\frac{g_t}{g_t+G}. \label{main}
\end{equation}
Here $C$ is the inversion capacitance, $G$ the channel conductance and $g_t$ the conductance of the source tunnel junction. A MOSFET has a transparent source, $g_t\gg G$, and its two capacitances are equal. A tunnel junction with $g_t\ll G$ leaves almost all of $C$ to the drain.

Being switched on is not sufficient. The channel must hold electrons in near-equilibrium with the drain, which requires $V_G-V_D>V_T$ by several thermal voltages. When $V_G-V_D$ is well below $V_T$, a tunnel current may flow although the channel holds little charge and both capacitances in (\ref{main}) are small.

The model has one subband, constant mobility and a gradual channel. Fringing and junction capacitances are weighed at the end. Charges, capacitances and conductances are per micrometre of gate width.

\section{First contribution: the channel charge}

Let $V$ be the electron quasi-Fermi potential, equal to $V_D$ at the drain; raising it lowers the electron Fermi energy. Let $e\eta$ be the height of the Fermi energy above the subband edge, and $q$ the magnitude of the channel charge. The gate voltage is shared between the oxide and the filling of the band:
\begin{equation}
\eta+\frac q{C_{ox}}=U,\qquad U=V_G-V_T-V .
\end{equation}
This defines $V_T$: without a thermal tail, the band starts to fill at $U=0$. The density of states of a two-dimensional subband is the constant $m/\pi\hbar^2$. Integrating it with the Fermi function gives
\begin{equation}
q=C_qv_t\ln(1+e^{\eta/v_t}),\qquad C_q=\frac{e^2m}{\pi\hbar^2}L,\qquad v_t=\frac{k_BT}{e},
\end{equation}
where $L$ is the gate length. Hence $dq=C_qf\,d\eta$ with $f=1/(1+e^{-\eta/v_t})$. Inserting this in $d\eta+dq/C_{ox}=dU$ gives
\begin{equation}
C\equiv\frac{dq}{dU}=\left(\frac1{C_{ox}}+\frac1{C_qf}\right)^{-1}. \label{C}
\end{equation}
For a degenerate channel $f\to1$, $C$ tends to a constant $C_0$, and $q\simeq C_0U$.

The example is a GaAs device with rough parameters: gap $E_g=1.42$ eV, mass $0.067\,m_0$, a 10 nm body, a 100 nm gate, 2 nm equivalent oxide, mobility 1000 cm$^2$/Vs, $V_T=0.3$ V and 300 K. Then $C_{ox}=1.727$ and $C_q=4.484$ fF/$\mu$m, so
\begin{equation}
C_0=\frac{1.727\times4.484}{1.727+4.484}=1.247\ \text{fF}/\mu\text{m}.
\end{equation}
At $V_G=0.7$ V and $V=0$, the charge law gives $\eta=0.111$ V, $q=0.499$ fC/$\mu$m and $C=1.242$ fF/$\mu$m. This charge law places the electrons at the oxide interface; the last section gives the correction for their depth, which is not small.

\section{Second contribution: who sets the channel potential}

Count current $I$ as positive from drain to source. In the channel $I=(\mu q/L)\,dV/dx$. For small bias $q$ is uniform to leading order, so $V(x)$ is linear. With $V_0$ at the source end of the channel, continuity of current requires
\begin{equation}
g_t(V_0-V_S)=G(V_D-V_0),\qquad G=\frac{\mu q}{L^2}.
\end{equation}
Therefore $V_0=(1-r)V_D+rV_S$, and the average along the channel is
\begin{equation}
\bar V=\frac{V_0+V_D}2=\left(1-\frac r2\right)V_D+\frac r2V_S .
\end{equation}
The gate charge changes by $\delta Q_g=C(\delta V_G-\delta\bar V)$. With $C_{gd}=-\partial Q_g/\partial V_D$ and $C_{gs}=-\partial Q_g/\partial V_S$, this is (\ref{main}). A dependence of $g_t$ on bias does not enter at this order, because it multiplies a voltage that vanishes at equilibrium.

The same fractions describe where electrons go. Ground source and drain, and lower the gate by a small step $\delta$. Let $v(x,t)$ be the disturbance of $V$ and $W(x)=\int_0^\infty v\,dt$. The electron charge flow towards the drain is $GL\,\partial v/\partial x$. The charge per length finally falls by $C\delta/L$, so the time integral of the continuity equation is
\begin{equation}
-\frac{C\delta}{L}=-GLW'',\qquad W(L)=0,\qquad GLW'(0)=g_tW(0).
\end{equation}
Integrating twice and using the condition at the drain,
\begin{equation}
W(0)+LW'(0)+\frac{C\delta}{2G}=0 .
\end{equation}
Substituting $W(0)=GLW'(0)/g_t$ gives
\begin{equation}
GLW'(0)=-\frac{C\delta}{2}\,\frac{g_t}{G+g_t}=-\frac r2C\delta .
\end{equation}
The minus sign means that the charge $rC\delta/2$ leaves through the source. The remaining $(1-r/2)C\delta$ leaves through the drain.

A case with appreciable $r$ tests this. I divided the channel into 30 cells, set $g_t=2$ mS/$\mu$m, lowered the gate by 1 mV and integrated the nonlinear continuity equations in time. The drain received 0.857 of the expelled charge. With $G=4.99$ mS/$\mu$m the formula gives $1-\frac12(2/6.99)=0.857$.

\section{Third contribution: the tunnel junction}

Measure energy $\varepsilon$ from midgap. A symmetric two-band dispersion with band-edge mass $m$ is $\varepsilon^2=E_g^2/4+E_g\hbar^2k^2/2m$. In the gap the wavevector along the field is $i\kappa$. With transverse kinetic energy $E_\perp$,
\begin{equation}
\frac{\hbar^2\kappa^2}{2m}=\frac{a^2-\varepsilon^2}{E_g},\qquad a^2=\frac{E_g^2}4+E_gE_\perp .
\end{equation}
In a uniform field $F$, $dx=d\varepsilon/eF$. Since $\int_{-a}^{a}\sqrt{a^2-\varepsilon^2}\,d\varepsilon=\pi a^2/2$, the transmission $e^{-2\int\kappa\,dx}$ becomes
\begin{equation}
T=\exp\left[-s\left(1+\frac{4E_\perp}{E_g}\right)\right],\qquad
s=\frac{\pi\sqrt{2m}\,E_g^{3/2}}{4\hbar eF}.
\end{equation}
For a chosen $F=2$ MV/cm, $s=8.81$. Hard-wall confinement in the body contributes $E_1=\pi^2\hbar^2/(2mt_b^2)=0.0561$ eV to $E_\perp$, where $t_b$ is the body thickness. The exponent rises to 10.2 and $T=3.7\times10^{-5}$.

If the source valence band overlaps the channel Fermi level, each transverse mode contributes $2e^2T/h$. At low temperature,
\begin{equation}
g_t=\frac{2e^2}{h}\int_{-k_F}^{k_F}\frac{dk_y}{2\pi}\,T(k_y),\qquad k_F=\sqrt{2\pi n},
\end{equation}
with $E_\perp=E_1+\hbar^2k_y^2/2m$ and $n$ the electron density per area. Numerical integration gives $g_t=0.211\ \mu$S/$\mu$m; thermal occupation at 300 K lowers this to 0.204, while fields of 1.5 and 3 MV/cm give 0.006 and 7.5 $\mu$S/$\mu$m. Hence $r=4.2\times10^{-5}$, and the source's conductive share of $C$ is $2.1\times10^{-5}$. The exponent makes $g_t$ uncertain by a large factor, but a hundredfold increase would still leave that share near 0.2\%.

\section{Capacitances at finite drain bias}

In a degenerate MOSFET put $u_S=V_G-V_T-V_S$ and $u_D=V_G-V_T-V_D$. Constant current makes $dx$ proportional to $q\,dV$, so
\begin{equation}
Q=\frac{\int q^2dV}{\int q\,dV}=\frac{2C_0}3\,\frac{u_S^2+u_Su_D+u_D^2}{u_S+u_D}.
\end{equation}
Since $-\partial/\partial V_D=\partial/\partial u_D$, the quotient rule gives the numerator
\begin{equation}
(u_S+2u_D)(u_S+u_D)-(u_S^2+u_Su_D+u_D^2)=(u_S+u_D)^2-u_S^2,
\end{equation}
and therefore
\begin{equation}
C_{gd}=\frac{2C_0}3\left[1-\frac{u_S^2}{(u_S+u_D)^2}\right],\qquad
C_{gs}=\frac{2C_0}3\left[1-\frac{u_D^2}{(u_S+u_D)^2}\right].
\end{equation}
At $u_D=0$ these are 0 and $2C_0/3$.

In the tunnel transistor the channel drop is about $I/G$. While this drop and its change with bias are small, $V\simeq V_D$ everywhere, $Q\simeq C_0u_D$ and $C_{gd}\simeq C_0$. The table gives capacitances divided by $C_0$ at $V_G=0.7$ V and $V_S=0$. They come from numerical derivatives of the steady charge with the thermal charge law, holding $g_t$ fixed.

\begin{center}
\begin{tabular}{cccc}
$V_D$ (V) & tunnel $C_{gd}$ & MOSFET $C_{gd}$ & MOSFET $C_{gs}$\\
0.0 & 0.996 & 0.498 & 0.498\\
0.2 & 0.966 & 0.367 & 0.587\\
0.4 & 0.595 & 0.090 & 0.661\\
0.6 & 0.002 & 0.000 & 0.668
\end{tabular}
\end{center}

The tunnel device's $C_{gs}/C_0$ stays below $4\times10^{-4}$ throughout. Its $C_{gd}$ falls near $V_D=V_G-V_T=0.4$ V because $f$ in (\ref{C}) falls as the band empties.

The MOSFET columns describe constant mobility, not a real GaAs channel at these biases. At $V_D=0.2$ V the mean gradient of $V$ is 20 kV/cm and the mean electric field, read from the band edge, is 14 kV/cm; mobility times either already exceeds a saturation velocity $v_s$ of about $10^7$ cm/s. If the mobility falls with field $F$ as $\mu/(1+\mu F/v_s)$, with $F=dV/dx$, the channel is at the edge of saturation there, with $C_{gd}/C_0\simeq0.01$ and $C_{gs}/C_0\simeq0.88$. These values are sensitive to the assumptions: $v_s=1.2\times10^7$ cm/s gives 0.07 and 0.83, and taking $F$ as the electric field gives 0.13 and 0.79. In each case $C_{gd}$ is well below the tabulated 0.367.

\section{The Miller excursion}

Let the gate of an on n-device fall from $V_{DD}=0.7$ V to zero while its drain, initially at zero, carries a load $C_L=3$ fF/$\mu$m. Expelled electrons push the drain to $-\Delta$. The complementary device gives the mirror-image overshoot above the supply when the input rises. The current of the opposite device, which turns on during the ramp, is left out until the last section.

First isolate the source completely. Charge conservation then fixes the final drain voltage. If the channel empties, its initial charge $C_0(V_{DD}-V_T)$ ends on the load. If it remains partly filled, conservation reads
\begin{equation}
C_0(V_{DD}-V_T)=C_L\Delta+C_0(\Delta-V_T).
\end{equation}
The two cases are
\begin{equation}
\Delta=\begin{cases}C_0(V_{DD}-V_T)/C_L,&\text{if this is at most }V_T,\\[2pt] C_0V_{DD}/(C_0+C_L),&\text{otherwise.}\end{cases}
\end{equation}
Here $\Delta=1.247\times0.4/3=0.166$ V. The 30-cell simulation with the actual $g_t$ and a 10 ps ramp also gives 166 mV.

Now let the source leak. While the channel is on, $g_t\ll G$ and the ramp is slow compared with $C/G=0.25$ ps, the channel follows the drain. Its potential is then $-\Delta$ and electrons return to the source at the rate $g_t\Delta$. For $V_G=V_{DD}-\beta t$,
\begin{equation}
\frac d{dt}\left[C_0(V_{DD}-\beta t-V_T+\Delta)+C_L\Delta\right]=-g_t\Delta .
\end{equation}
With $\Delta(0)=0$ the solution is
\begin{equation}
\Delta=\frac{C_0\beta}{g_t}\left[1-e^{-g_tt/(C_0+C_L)}\right].
\end{equation}
The time constant $(C_0+C_L)/g_t$ is 20 ns, so the tunnel junction barely acts during a picosecond ramp. After the ramp, with $g_t$ held fixed, recovery is still a matter of nanoseconds. At $\Delta=166$ mV the nearly empty channel conducts about 30 times better than the junction but no longer adds capacitance, so the time constant starts near 15 ns, close to $C_L/g_t$. It exceeds 20 ns once $\Delta$ is a little below 120 mV, because the channel conductance falls exponentially, and the fall to $1/e$ takes about 33 ns.

Keeping the channel, load and 10 ps ramp fixed and changing the source conductance alone gives these simulated peaks:

\begin{center}
\begin{tabular}{lccccc}
$g_t$ (mS/$\mu$m) & $2.1\times10^{-4}$ & 0.1 & 1 & 10 & $\infty$\\
$\Delta$ (mV) & 166 & 139 & 75 & 37 & 31
\end{tabular}
\end{center}

The last column is the MOSFET with ideal contacts; a ballistic contact resistance, split between the two ends of the channel, would raise its peak from 31 to about 33 mV if held at its on-state value, and to about 36 mV if it grows as the channel empties. Sending half the charge to its source, with no later return of electrons from the drain, would give 83 mV. The further reduction to 31 mV measures conduction back through the channel to the source. Thus the total factor of 5.3 splits, in this accounting, into 2 from partition and 2.7 from restoration.

At $g_t=1$ mS/$\mu$m the balance differs. There $r=0.17$ at the start, and it rises as the channel empties because $G$ is proportional to $q$. Averaging $r/2$ over the expelled charge gives a source share of $(g_t/2G)\ln(1+G/g_t)=0.18$, with $G$ the initial value. Partition alone would therefore lower 166 mV to about 136 mV, yet the peak is 75 mV. For this ramp and load, source isolation matters more through the missing restoring current than through the capacitance ratio. Ramp time shows the same contrast: over 100 ps the tunnel device still reaches 165 mV, while the MOSFET reaches 7 mV.

\section{What a real device changes}

The electrons do not sit at the oxide interface. Solving the Schr\"odinger and Poisson equations together for the 10 nm body, with one gate, hard walls and one subband, puts them 4.5 nm deep on average. At $V_G-V_T=0.4$ V this lowers $q$ from 0.499 to 0.36 fC/$\mu$m and $C$ from 1.242 to 0.92 fF/$\mu$m. The isolated undershoot then falls from 166 to about 120 mV. The form of (\ref{main}) is unchanged, but the absolute capacitances and voltages in this example are too high by 35 to 40\%. Band nonparabolicity acts the other way and is smaller: the two-band dispersion used for the junction raises the interface-law values to $q=0.52$ fC/$\mu$m and $C=1.31$ fF/$\mu$m. The estimates below keep the simpler charge law.

The tiny conductive $C_{gs}$ is not the total gate-source capacitance. A fringe estimate $(2\epsilon_{ox}/\pi)\ln(1+t_g/t_{ox})$, with gate height $t_g=30$ nm and oxide thickness $t_{ox}=2$ nm, adds 0.061 fF/$\mu$m on each side, about 5\% of $C$. On the drain side it raises the isolated undershoot to $(0.499+0.061\times0.7)/3.061=0.177$ V. The source junction is about $E_g/eF=7$ nm wide, or 7\% of the gate length, so the gradual-channel picture fails there. Its parallel-plate capacitance to the channel is 0.16 fF/$\mu$m, 13\% of $C$. Only part of this reaches the gate, because the channel electrons are held by the drain and screen it. With $C_j$ the junction capacitance and the channel treated as a single node, the gate-source part is $C_jC_{ox}/(C_{ox}+C_q+C_j)\simeq0.04$ fF/$\mu$m; if only the channel within a screening length of about 4 nm takes part, it is nearer 0.03 fF/$\mu$m. This part and the fringe, rather than tunnelling, set the real $C_{gs}$ in this example.

GaAs has a wide gap for this purpose. With $g_t=0.2\ \mu$S/$\mu$m, half a volt drives only about 0.1 $\mu$A/$\mu$m, far below a useful logic current. A useful complementary device would also oppose the undershoot: a pull-up current that rises linearly to 0.1 mA/$\mu$m as the gate falls from 0.4 V to zero lowers the 166 mV peak to 117 mV. A narrower gap or a staggered heterojunction raises $g_t$. In the present channel the source share reaches 10\% when $r=0.2$, that is at $g_t=G/4\simeq1.2$ mS/$\mu$m. Interface traps are another concern for GaAs: an assumed density of $10^{12}$ /eV\,cm$^2$ has a capacitance of 0.16 $\mu$F/cm$^2$, 13\% of the inversion value, and actual densities can be higher.

The linear junction law is also an idealization. During the excursion the source junction is forward biased, and its tunnel current falls once the bands no longer overlap; a constant $g_t$ then overstates the restoring current. Ordinary diode injection is suppressed by roughly $e^{-(E_g-e\Delta)/k_BT}\sim10^{-21}$ at the computed undershoot, so it does not clamp the drain here. A narrow-gap device needs a new estimate of that current.
